# Inertial Decay of Bragg Peaks After Sudden Loss of Interatomic Forces: a numerical check

```python
"""Inertial decay of a Bragg peak after sudden loss of all forces.

Result under test, for identical atoms in classical equilibrium:
    I(Q,t) / I(Q,0) = exp(-Q^2 kB T t^2 / M)
Q: momentum transfer, T: lattice temperature before the excitation,
M: atomic mass, t: time since the forces vanished.
Model tests use dimensionless units; the example uses angstrom, fs, K, eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.stats import norm

rng = np.random.default_rng(12345)

# ---------------------------------------------------------------
# Interacting anharmonic ring, brought to equilibrium by a heat bath
# ---------------------------------------------------------------
n_copies, n_atoms = 20000, 8
mass, kT, dt, friction = 2.0, 0.5, 0.05, 1.0


def ring_force(u):
    neighbours = np.roll(u, 1, axis=1) + np.roll(u, -1, axis=1)
    return -0.5 * u - 2.0 * u * u * u - 0.5 * (2.0 * u - neighbours)


u = np.zeros((n_copies, n_atoms))
v = np.zeros_like(u)
force = ring_force(u)
damp = np.exp(-friction * dt)
noise = np.sqrt((1.0 - damp**2) * kT / mass)
for _ in range(500):
    v += 0.5 * dt * force / mass
    u += 0.5 * dt * v
    v = damp * v + noise * rng.standard_normal(u.shape)
    u += 0.5 * dt * v
    force = ring_force(u)
    v += 0.5 * dt * force / mass

kurtosis = np.mean(u**4) / np.mean(u**2)**2 - 3.0
assert kurtosis < -0.1  # positions are truly non-Gaussian


def coherent(u_now, q):
    return abs(np.mean(np.exp(1j * q * u_now)))**2


def total_scattering(u_now, q, order):
    phase = 2.0 * np.pi * order * np.arange(n_atoms) / n_atoms
    amplitude = np.sum(np.exp(1j * (q * u_now + phase)), axis=1)
    return np.mean(abs(amplitude)**2) / n_atoms


q_model = 1.5
t_model = np.sqrt(mass / kT) / q_model
for fraction in (0.5, 1.0, 1.4):
    t = fraction * t_model
    simulated = coherent(u + v * t, q_model) / coherent(u, q_model)
    predicted = np.exp(-q_model**2 * kT * t**2 / mass)
    assert abs(simulated - predicted) < 0.02  # sampling noise
    if fraction == 1.0:
        free_ratio, free_law = simulated, predicted

# Total scattering on a Bragg peak (order 0) and between peaks (order 1)
for order in (0, 1):
    q = q_model * (1.0 + order / n_atoms)
    before = total_scattering(u, q, order) - 1.0
    after = total_scattering(u + v * t_model, q, order) - 1.0
    decay = np.exp(-q**2 * kT * t_model**2 / mass)
    assert abs(after - before * decay) < 0.03 * max(1.0, abs(before))

# Neighbour velocities are independent although neighbours interact
relative_v2 = np.mean((v - np.roll(v, 1, axis=1))**2)
assert abs(relative_v2 / (2.0 * kT / mass) - 1.0) < 0.02

# Control: forces kept, no bath; the intensity must not decay
u_kept, v_kept = u.copy(), v.copy()
n_steps = 40
h = t_model / n_steps
force = ring_force(u_kept)
for _ in range(n_steps):
    v_kept += 0.5 * h * force / mass
    u_kept += h * v_kept
    force = ring_force(u_kept)
    v_kept += 0.5 * h * force / mass
kept_ratio = coherent(u_kept, q_model) / coherent(u, q_model)
assert abs(kept_ratio - 1.0) < 0.02


# ---------------------------------------------------------------
# Partial loss of force: local well, squared frequency w0^2 -> r w0^2
# ---------------------------------------------------------------
def well_exponent(t, q, v2, w0_squared, r):
    """-ln[I(t)/I(0)]; v2 is kB T/M; negative r means repulsion."""
    w = np.sqrt(complex(r * w0_squared))
    sine_part = np.real(np.sin(w * t)**2)
    return q**2 * v2 * (1.0 / r - 1.0) / w0_squared * sine_part


nodes, weights = np.polynomial.hermite_e.hermegauss(40)
weights = weights / np.sqrt(2.0 * np.pi)
w0_test, q_test = 1.3, 1.1
x_start, v_start = np.meshgrid(nodes / w0_test, nodes, indexing="ij")
joint_weight = np.outer(weights, weights).ravel()
start = np.concatenate([x_start.ravel(), v_start.ravel()])
half = x_start.size
initial = abs(joint_weight @ np.exp(1j * q_test * start[:half]))**2
for r in (0.3, -0.3):
    def motion(_, y):
        return np.concatenate([y[half:], -r * w0_test**2 * y[:half]])
    path = solve_ivp(motion, (0.0, 1.0), start, t_eval=[0.05, 1.0],
                     method="DOP853", rtol=1e-10, atol=1e-12)
    assert path.success
    measured = []
    for column in path.y.T:
        amp = joint_weight @ np.exp(1j * q_test * column[:half])
        measured.append(-np.log(abs(amp)**2 / initial))
    expected = well_exponent(1.0, q_test, 1.0, w0_test**2, r)
    assert abs(measured[1] - expected) < 1e-6
    early = measured[0] / (q_test**2 * 0.05**2)
    assert abs(early - (1.0 - r)) < 2e-3  # next order in time

# ---------------------------------------------------------------
# Quantum thermal oscillator released into free motion (hbar=M=w=1)
# ---------------------------------------------------------------
levels = np.arange(120)
lower = np.diag(np.sqrt(levels[1:]), 1)
position = (lower + lower.T) / np.sqrt(2.0)
momentum = 1j * (lower.T - lower) / np.sqrt(2.0)
kT_q, q_q, t_q = 0.7, 0.9, 1.2
population = np.exp(-levels / kT_q)
population /= population.sum()
shift = expm(1j * q_q * (position + t_q * momentum))
quantum_amp = np.sum(population * np.diag(shift))
variance = 0.5 / np.tanh(0.5 / kT_q)
quantum_law = np.exp(-0.5 * q_q**2 * variance * (1.0 + t_q**2))
assert abs(quantum_amp - quantum_law) < 1e-8

# ---------------------------------------------------------------
# Random kicks: kB T/M starts at 1 and grows at a constant rate
# ---------------------------------------------------------------
n_particles, n_kicks, heat_test = 40000, 200, 1.5
x = np.zeros(n_particles)
vel = rng.standard_normal(n_particles)
step = 1.0 / n_kicks
for _ in range(n_kicks):
    x += 0.5 * step * vel
    vel += np.sqrt(heat_test * step) * rng.standard_normal(n_particles)
    x += 0.5 * step * vel
kicked = abs(np.mean(np.exp(1j * x)))**2
assert abs(kicked - np.exp(-(1.0 + heat_test / 3.0))) < 0.015

# ---------------------------------------------------------------
# Worked example: rough values for a covalent semiconductor
# ---------------------------------------------------------------
mass_u, temperature, debye_T = 70.0, 300.0, 350.0
q_values = (2.0, 4.0)                 # 1/angstrom
heating_rate, probe_fwhm = 0.5, 100.0  # K/fs, fs
close_shift = 0.5                     # angstrom
mass_kg = mass_u * const.atomic_mass
speed = np.sqrt(const.k * temperature / mass_kg) * 1e-5  # angstrom/fs
v2 = speed**2
tau = {q: 1.0 / (q * speed) for q in q_values}

# Independent unit route through atomic units
hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
time_au = const.hbar / hartree
mass_au = mass_kg / const.m_e
kT_au = const.k * temperature / hartree
tau_au = np.sqrt(mass_au / kT_au) / (q_values[0] * bohr * 1e10)
assert abs(tau_au * time_au * 1e15 / tau[2.0] - 1.0) < 1e-7

print("Anharmonic ring, forces removed, I/I0:", f"{free_ratio:.3f}")
print("Inertial law at the same time, I/I0:", f"{free_law:.3f}")
print("Same ring, forces kept, I/I0:", f"{kept_ratio:.3f}")
print("Ring position excess kurtosis:", f"{kurtosis:.2f}")
print(f"Atomic mass: {mass_u:.0f} u")
print(f"Lattice temperature: {temperature:.0f} K")
print(f"Thermal energy kB T: {const.k*temperature/const.e:.5f} eV")
print(f"Rms speed along Q: {speed:.6f} angstrom/fs")
print(f"1/e time at Q=2, atomic units: {tau_au:.0f} a.u.")
for q in q_values:
    print(f"Q={q:.0f} 1/angstrom: 1/e time {tau[q]:.1f} fs")
    print(f"  rms shift along Q then: {speed*tau[q]:.3f} angstrom")
    for t in (50.0, 100.0, 200.0, 300.0):
        ratio = np.exp(-q**2 * v2 * t**2)
        print(f"  I/I0 at {t:.0f} fs: {ratio:.4f}")

# Quantum velocities from a Debye spectrum


def debye_energy(y):
    z = debye_T * y / (2.0 * temperature)
    return 3.0 * y**2 * z / np.tanh(z)


effective_T = temperature * quad(debye_energy, 1e-12, 1.0)[0]
high_T = temperature * (1.0 + debye_T**2 / (20.0 * temperature**2))
assert abs(effective_T / high_T - 1.0) < 2e-3  # next order in 1/T
print(f"Debye temperature: {debye_T:.0f} K")
print(f"Effective velocity temperature: {effective_T:.1f} K")
print(f"High-T estimate of it: {high_T:.1f} K")
quantum_tau = tau[2.0] * np.sqrt(temperature / effective_T)
print(f"Quantum-corrected 1/e time, Q=2: {quantum_tau:.1f} fs")

# Residual forces, using the Debye mean square frequency
omega_debye = const.k * debye_T / const.hbar * 1e-15
w0_squared = 0.6 * omega_debye**2
print(f"Initial well frequency: {np.sqrt(w0_squared):.5f} rad/fs")
for q in q_values:
    a = q**2 * v2 / w0_squared
    r_limit = a / (1.0 + a)
    times = np.linspace(0.0, np.pi / np.sqrt(r_limit * w0_squared), 2001)
    floor = np.exp(-well_exponent(times, q, v2, w0_squared, r_limit))
    assert abs(floor.min() - np.exp(-1.0)) < 1e-6
    print(f"Largest r allowing 1/e drop, Q={q:.0f}: {r_limit:.4f}")
for r in (0.10, 0.01, -0.01):
    value = np.exp(-well_exponent(tau[2.0], 2.0, v2, w0_squared, r))
    print(f"I/I0 at 1/e time, Q=2, r={r:+.2f}: {value:.3f}")
times = np.linspace(0.0, np.pi / np.sqrt(0.10 * w0_squared), 2001)
lowest = np.exp(-well_exponent(times, 2.0, v2, w0_squared, 0.10)).min()
print(f"Lowest I/I0 for r=+0.10, Q=2: {lowest:.3f}")

# Heating, finite probe pulse and close approach of neighbours
print(f"Assumed heating rate: {heating_rate:.1f} K/fs")
print(f"Assumed probe FWHM: {probe_fwhm:.0f} fs")
print(f"Threshold inward shift along bond axis: {close_shift:.1f} angstrom")
sigma = probe_fwhm / np.sqrt(8.0 * np.log(2.0))
for q in q_values:
    def heated(t):
        growth = t**2 + heating_rate * t**3 / (3.0 * temperature)
        return q**2 * v2 * growth - 1.0
    heated_tau = brentq(heated, 0.0, tau[q])

    def probe_signal(z):
        t = tau[q] + sigma * z
        return norm.pdf(z) * np.exp(-(max(t, 0.0) / tau[q])**2)
    blurred = quad(probe_signal, -8.0, 8.0, points=[-tau[q] / sigma],
                   limit=200)[0]
    if q == 2.0:
        width = 1.0 + 2.0 * (sigma / tau[q])**2
        closed = np.exp(-1.0 / width) / np.sqrt(width)
        assert abs(blurred - closed) < 1e-6
    chance = norm.sf(close_shift / (np.sqrt(2.0) * speed * tau[q]))
    print(f"Heated 1/e time, Q={q:.0f}: {heated_tau:.1f} fs")
    print(f"Probe-averaged I/I0 at 1/e time, Q={q:.0f}: {blurred:.3f}")
    print(f"Chance of inward shift along bond axis, Q={q:.0f}: {chance:.3f}")

# Difference reflection of two species: weights +1 and -0.8,
# masses M and M/2, with initial thermal factors inside the weights


def maxwell_average(q, t, speed_rms):
    return np.sum(weights * np.cos(q * speed_rms * nodes * t))


t = tau[2.0]
heavy = maxwell_average(2.0, t, speed)
light = maxwell_average(2.0, t, speed * np.sqrt(2.0))
two_species = ((heavy - 0.8 * light) / 0.2)**2
law = ((np.exp(-2.0 * v2 * t**2)
        - 0.8 * np.exp(-4.0 * v2 * t**2)) / 0.2)**2
assert abs(two_species - law) < 1e-8 and two_species > 1.0
print(f"Two-species difference peak, I/I0: {two_species:.3f}")
print("PASS")
```

Printed output:

```
Anharmonic ring, forces removed, I/I0: 0.367
Inertial law at the same time, I/I0: 0.368
Same ring, forces kept, I/I0: 1.000
Ring position excess kurtosis: -0.51
Atomic mass: 70 u
Lattice temperature: 300 K
Thermal energy kB T: 0.02585 eV
Rms speed along Q: 0.001888 angstrom/fs
1/e time at Q=2, atomic units: 10950 a.u.
Q=2 1/angstrom: 1/e time 264.9 fs
  rms shift along Q then: 0.500 angstrom
  I/I0 at 50 fs: 0.9650
  I/I0 at 100 fs: 0.8672
  I/I0 at 200 fs: 0.5654
  I/I0 at 300 fs: 0.2773
Q=4 1/angstrom: 1/e time 132.4 fs
  rms shift along Q then: 0.250 angstrom
  I/I0 at 50 fs: 0.8672
  I/I0 at 100 fs: 0.5654
  I/I0 at 200 fs: 0.1022
  I/I0 at 300 fs: 0.0059
Debye temperature: 350 K
Effective velocity temperature: 320.1 K
High-T estimate of it: 320.4 K
Quantum-corrected 1/e time, Q=2: 256.4 fs
Initial well frequency: 0.03549 rad/fs
Largest r allowing 1/e drop, Q=2: 0.0112
Largest r allowing 1/e drop, Q=4: 0.0433
I/I0 at 1/e time, Q=2, r=+0.10: 0.997
I/I0 at 1/e time, Q=2, r=+0.01: 0.482
I/I0 at 1/e time, Q=2, r=-0.01: 0.261
Lowest I/I0 for r=+0.10, Q=2: 0.903
Assumed heating rate: 0.5 K/fs
Assumed probe FWHM: 100 fs
Threshold inward shift along bond axis: 0.5 angstrom
Heated 1/e time, Q=2: 248.3 fs
Probe-averaged I/I0 at 1/e time, Q=2: 0.377
Chance of inward shift along bond axis, Q=2: 0.240
Heated 1/e time, Q=4: 128.0 fs
Probe-averaged I/I0 at 1/e time, Q=4: 0.397
Chance of inward shift along bond axis, Q=4: 0.079
Two-species difference peak, I/I0: 2.437
PASS
```
